# Classical spin order of the half-filled triangular moiré Hubbard model: a program that tests the result

```python
"""Half-filled triangular moire Hubbard model with spin-dependent hopping phase.

Result under test: for hopping t*exp(i*sigma*phi) along a1, a2, a3 (sum zero),
the classical spin model with J = 4 t^2/U has in-plane 120-degree order for
0 < phi < pi/3 and in-plane ferromagnetism for pi/3 < phi < 2 pi/3.
Energies per site are 3 J S^2 cos(2 phi + 2 pi/3) and 3 J S^2 cos(2 phi).
U: net cost of moving a carrier to an occupied neighbour; S: spin length.
J2: second-neighbour exchange; JF: ferromagnetic direct exchange.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import ive

rng = np.random.default_rng(7)
deg = np.pi / 180
STEPS = [(1, 0), (-1, 1), (0, -1)]      # a1, a2, a3 in a 60-degree basis


def e_fm(phi):
    return 3 * np.cos(2 * phi)          # units J S^2 per site


def e_120(phi):
    return 3 * np.cos(2 * phi + 2 * np.pi / 3)


# ---------- fermions on one triangle: the spin model from its definition
def fermion_operators(modes):
    lower = np.array([[0., 1.], [0., 0.]])
    ops = []
    for m in range(modes):
        op = np.eye(1)
        for k in range(modes):
            factor = np.diag([1., -1.]) if k < m else np.eye(2)
            op = np.kron(op, lower if k == m else factor)
        ops.append(op)
    return ops


c = fermion_operators(6)                # mode = 2*site + (0 up, 1 down)
num = [a.T @ a for a in c]
n_total = np.diag(sum(num))
doubles = sum(num[2 * s] @ num[2 * s + 1] for s in range(3))
half = np.where(np.isclose(n_total, 3))[0]
single = np.where(np.isclose(n_total, 3) & np.isclose(np.diag(doubles), 0))[0]
TRI = [(0, 1), (1, 2), (2, 0)]


def hopping(t, phi):
    h = np.zeros((64, 64), complex)
    for i, j in TRI:
        for spin, sign in ((0, 1), (1, -1)):
            h += t * np.exp(1j * sign * phi) * c[2*i+spin].T @ c[2*j+spin]
    return h + h.conj().T


def triangle_spin_model(J, phi):
    sx, sy, sz = [], [], []
    for s in range(3):
        plus = c[2 * s].T @ c[2 * s + 1]
        sx.append((plus + plus.T) / 2)
        sy.append((plus - plus.T) / 2j)
        sz.append((num[2 * s] - num[2 * s + 1]) / 2)
    h = np.zeros((64, 64), complex)
    for i, j in TRI:
        h += J * (sz[i] @ sz[j] - np.eye(64) / 4
                  + np.cos(2*phi) * (sx[i] @ sx[j] + sy[i] @ sy[j])
                  + np.sin(2*phi) * (sx[i] @ sy[j] - sy[i] @ sx[j]))
    return h[np.ix_(single, single)]


for phi in (0.3, 0.9, 1.4):
    T = hopping(1.0, phi)
    second_order = -(T @ T)[np.ix_(single, single)] / 20.0
    assert np.allclose(second_order, triangle_spin_model(4 / 20.0, phi), atol=1e-12)


def hubbard_deviation(t, U, phi):
    """Largest error of the spin-model levels, in units of J."""
    J = 4 * t**2 / U
    h = (hopping(t, phi) + U * doubles)[np.ix_(half, half)]
    exact = np.linalg.eigvalsh(h)[:8]
    return np.max(abs(exact - np.linalg.eigvalsh(triangle_spin_model(J, phi)))) / J


error_ratio = hubbard_deviation(0.04, 1, 40*deg) / hubbard_deviation(0.02, 1, 40*deg)
assert 3.7 < error_ratio < 4.3          # relative error falls as (t/U)^2

# ---------- free three-component classical spins on a 6 x 6 periodic lattice
SIZE = 6
gx, gy = np.meshgrid(range(SIZE), range(SIZE), indexing="ij")
colour = (gx - gy) % 3                  # rises by one along every a_m


def bond_matrix(phi):
    co, si = np.cos(2 * phi), np.sin(2 * phi)
    return np.array([[co, si, 0], [-si, co, 0], [0, 0, 1.]])


def shifted(spins, dx, dy):
    return np.roll(spins, (-dx, -dy), axis=(1, 2))


def lattice_energy(spins, phi):
    M = bond_matrix(phi)
    total = sum(np.sum(spins * (shifted(spins, *a) @ M.T), axis=(1, 2, 3))
                for a in STEPS)
    return total / SIZE**2


def relax(phi, starts=12, sweeps=600):
    M = bond_matrix(phi)
    s = rng.normal(size=(starts, SIZE, SIZE, 3))
    s /= np.linalg.norm(s, axis=-1, keepdims=True)
    for _ in range(sweeps):
        for col in range(3):
            field = sum(shifted(s, *a) @ M.T + shifted(s, -a[0], -a[1]) @ M
                        for a in STEPS)
            new = -field / np.linalg.norm(field, axis=-1, keepdims=True)
            mask = colour == col
            s[:, mask] = new[:, mask]
    return s, lattice_energy(s, phi)


relaxed = {}
for angle in (15, 40, 80, 105):
    spins, energies = relax(angle * deg)
    bound = min(e_fm(angle * deg), e_120(angle * deg))
    assert energies.min() > bound - 1e-9 and abs(energies.min() - bound) < 1e-6
    best = spins[np.argmin(energies)]
    s_plus = best[..., 0] + 1j * best[..., 1]
    m_fm = abs(s_plus.mean())
    m_120 = abs((s_plus * np.exp(2j * np.pi * colour / 3)).mean())
    assert (m_120 if angle < 60 else m_fm) > 0.999
    relaxed[angle] = (energies.min(), m_120, m_fm)

# at pi/3 a tilted 120-degree plane in the rotated frame costs no energy
for tilt in np.linspace(0, np.pi, 7):
    a = -2 * np.pi * colour / 3
    x, y, z = np.cos(a), np.sin(a) * np.cos(tilt), np.sin(a) * np.sin(tilt)
    plus = (x + 1j * y) * np.exp(2j * np.pi * colour / 3)
    family = np.stack([plus.real, plus.imag, z], axis=-1)[None]
    assert abs(lattice_energy(family, np.pi / 3)[0] + 1.5) < 1e-12
    if tilt == 0:
        assert np.allclose(plus, 1)     # this end is the ferromagnet
assert np.allclose(plus, np.exp(-2j * np.pi * colour / 3))  # other end: 120 degrees

# ---------- scan of all wavevectors, with optional neglected couplings
GRID = 120
q1, q2 = np.meshgrid(*(2 * [2 * np.pi * np.arange(GRID) / GRID]), indexing="ij")
q3 = -q1 - q2
first = np.cos(q1) + np.cos(q2) + np.cos(q3)
second = np.cos(q1 - q2) + np.cos(q2 - q3) + np.cos(q3 - q1)


def scan(phi, j2=0.0, jf=0.0):
    """Lowest in-plane level, its order, lowest axial level (units J)."""
    planar = sum(np.cos(q - 2 * phi) for q in (q1, q2, q3)) - jf * first + j2 * second
    where = np.unravel_index(np.argmin(planar), planar.shape)
    name = {(0, 0): "FM", (2*GRID//3, 2*GRID//3): "120"}.get(tuple(map(int, where)), "other")
    return planar.min(), name, ((1 - jf) * first + j2 * second).min()


def switch_phase(jf=0.0):
    low, high = 30 * deg, 89 * deg
    assert scan(low, jf=jf)[1] == "120" and scan(high, jf=jf)[1] == "FM"
    for _ in range(40):
        mid = (low + high) / 2
        if scan(mid, jf=jf)[1] == "FM":
            high = mid
        else:
            low = mid
    return (low + high) / 2


phi_switch = switch_phase()
assert abs(phi_switch - np.pi / 3) < 1e-8
h = 1e-5
kink = (scan(np.pi/3 + h)[0] - 2 * scan(np.pi/3)[0] + scan(np.pi/3 - h)[0]) / h
assert abs(kink + 6 * np.sqrt(3)) < 1e-3

# ---------- Coulomb integrals for Gaussian orbitals exp(-r^2/(2 ell^2))
twist, lattice_nm, eps, t_meV, t2_meV, temp_K = 3.5, 0.33, 10.0, 5.0, 1.0, 1.5
L = lattice_nm / (2 * np.sin(twist * deg / 2))
coulomb_k = const.e / (4 * np.pi * const.epsilon_0 * eps) * 1e9 * 1e3   # meV nm


def couplings(ell):
    onsite = coulomb_k * np.sqrt(np.pi / 2) / ell
    neighbour = onsite * ive(0, L**2 / (4 * ell**2))
    direct = 2 * onsite * np.exp(-L**2 / (2 * ell**2))
    return onsite, neighbour, direct


def coulomb_integral(ell, centres_1, centres_2):
    """Real-space integral over products of two orbitals centred on the x axis."""
    def product(x, centres):
        p = np.ones_like(x)
        for x0 in centres:
            p = p * (np.pi * ell**2)**-0.25 * np.exp(-(x - x0)**2 / (2 * ell**2))
        return p
    grid = np.linspace(-10, 16, 180)
    dx = grid[1] - grid[0]
    r = np.linspace(0, 18, 181)
    angle = 2 * np.pi * np.arange(96) / 96
    X = np.outer(r, np.cos(angle))[..., None]
    Y = np.outer(r, np.sin(angle))[..., None]
    cx = np.sum(product(grid, centres_1) * product(grid + X, centres_2), axis=-1) * dx
    cy = np.sum(product(grid, (0, 0)) * product(grid + Y, (0, 0)), axis=-1) * dx
    ring = (cx * cy).sum(axis=1) * 2 * np.pi / 96
    return coulomb_k * (ring.sum() - ring[0] / 2) * (r[1] - r[0])


ell = 1.3
U0, V1, JF = couplings(ell)
assert abs(coulomb_integral(ell, (0, 0), (0, 0)) / U0 - 1) < 1e-5
assert abs(coulomb_integral(ell, (0, 0), (L, L)) / V1 - 1) < 1e-5
assert abs(2 * coulomb_integral(ell, (0, L), (0, L)) / JF - 1) < 1e-5
U = U0 - V1
J = 4 * t_meV**2 / U
j2 = (t2_meV / t_meV)**2
for angle in list(range(5, 60, 5)) + [59, 61] + list(range(65, 120, 5)):
    level, name, axial = scan(angle * deg, j2=j2)
    assert name == ("120" if angle < 60 else "FM") and level < axial
    assert abs(level - min(e_fm(angle*deg), e_120(angle*deg)) - 3 * j2) < 1e-10


def shifted_switch(ratio):
    return np.pi / 3 - 0.5 * np.arcsin(np.sqrt(3) / 2 * ratio)


wide = 1.5
U0w, V1w, JFw = couplings(wide)
Jw = 4 * t_meV**2 / (U0w - V1w)
for ratio in (JF / J, JFw / Jw):
    moved = switch_phase(jf=ratio)
    assert abs(moved - shifted_switch(ratio)) < 1e-8
    level, _, axial = scan(moved, jf=ratio)
    assert level < axial

# ---------- spin-1/2 quantum cluster of 12 sites


def reduce_site(x, y):
    u, v = (2 * x + y) // 6, (y - x) // 6
    return x - 2 * u + 2 * v, y - 2 * u - 4 * v


sites = sorted({reduce_site(x, y) for x in range(12) for y in range(12)})
assert len(sites) == 12
bonds = [(i, sites.index(reduce_site(x + a, y + b)))
         for i, (x, y) in enumerate(sites) for a, b in STEPS]
assert len({frozenset(b) for b in bonds}) == 36
states = np.arange(2**12)
start = rng.normal(size=2**12)


def quantum(phi):
    diagonal = np.zeros(2**12)
    rows, cols, vals = [], [], []
    for i, j in bonds:
        up_i, up_j = (states >> i) & 1, (states >> j) & 1
        diagonal += (up_i - 0.5) * (up_j - 0.5)
        src = states[(up_i == 1) & (up_j == 0)]
        dst = src ^ (1 << i) ^ (1 << j)
        amp = 0.5 * np.exp(-2j * phi) * np.ones(len(src))
        rows += [dst, src]
        cols += [src, dst]
        vals += [amp, amp.conj()]
    rows, cols = np.concatenate(rows + [states]), np.concatenate(cols + [states])
    H = coo_matrix((np.concatenate(vals + [diagonal]), (rows, cols)),
                   shape=(2**12, 2**12)).tocsr()
    e, vec = eigsh(H, k=2, which="SA", v0=start.astype(complex))
    order = np.argsort(e)
    assert e[order[1]] - e[order[0]] > 1e-4
    psi = vec[:, order[0]]
    weights = []
    for n in (-1, 0):                   # 120-degree order, ferromagnetism
        out = np.zeros(2**12, complex)
        for j, (x, y) in enumerate(sites):
            src = states[((states >> j) & 1) == 1]
            out[src ^ (1 << j)] += np.exp(2j*np.pi*n*((x - y) % 3)/3) * psi[src]
        weights.append(np.vdot(out, out).real / 144)
    return e[order[0]] / 12, weights[0], weights[1]


q40, q80 = quantum(40 * deg), quantum(80 * deg)
assert abs(q40[0] - q80[0]) < 1e-9
assert abs(q40[1] - q80[2]) < 1e-7 and abs(q40[2] - q80[1]) < 1e-7
assert q40[1] > 3 * q40[2] and q80[2] > 3 * q80[1]
assert q40[0] <= e_120(40 * deg) / 4 + 1e-12

# ---------- worked numbers
kT = const.k * temp_K / const.e * 1e3
window = brentq(lambda d: J/4 * (e_120(np.pi/3+d) - e_fm(np.pi/3+d)) - kT, 0, 0.5)
z_fm = np.zeros((1, SIZE, SIZE, 3))
z_fm[..., 2] = 1
print(f"Input lattice constant: {lattice_nm:.2f} nm; twist: {twist:.1f} deg")
print(f"Input hopping t: {t_meV:.1f} meV; second-neighbour t2: {t2_meV:.1f} meV")
print(f"Input dielectric constant: {eps:.0f}; orbital length: {ell:.1f} nm")
print(f"Moire period: {L:.2f} nm")
print(f"Carrier density at one per site: {2/np.sqrt(3)/L**2*1e14:.2e} cm^-2")
print(f"On-site repulsion: {U0:.1f} meV; neighbour repulsion: {V1:.1f} meV")
print(f"Net cost U: {U:.1f} meV; t/U: {t_meV/U:.4f}")
print(f"Exchange J: {J:.3f} meV = {J*1e-3*const.e/const.k:.1f} K")
print(f"Switching phase from wavevector scan: {phi_switch/deg:.4f} deg")
print(f"Slope jump at switch: {kink:.3f} J S^2 per rad and site")
for angle in (20, 40, 60, 80, 100):
    print(f"phi {angle} deg: E_120 {J/4*e_120(angle*deg):.3f} meV/site, "
          f"E_FM {J/4*e_fm(angle*deg):.3f} meV/site")
print(f"Ferromagnet along z, phi 80 deg: {J/4*lattice_energy(z_fm, 80*deg)[0]:.3f} meV/site")
for angle, (energy, m120, mfm) in relaxed.items():
    print(f"Relaxed spins, phi {angle} deg: E {energy:.4f} J S^2/site, "
          f"m_120 {m120:.3f}, m_FM {mfm:.3f}")
print(f"Hubbard triangle, phi 40 deg: spin-level error {100*hubbard_deviation(t_meV, U, 40*deg):.2f} % of J")
print(f"Error ratio when t/U is halved: {error_ratio:.2f}")
print(f"Second-neighbour J2/J: {j2:.3f}; common energy shift: {3*j2*J/4:.3f} meV/site")
for angle, q in ((40, q40), (80, q80)):
    print(f"Quantum 12 sites, phi {angle} deg: E {q[0]:.4f} J/site, "
          f"120 weight {q[1]:.4f}, FM weight {q[2]:.4f}")
print(f"Classical energy at phi 40 deg: {e_120(40*deg)/4:.4f} J/site")
print(f"Temperature: {temp_K:.1f} K; kT: {kT:.3f} meV; kT/J: {kT/J:.3f}")
print(f"Phase offset where splitting per site equals kT: {window/deg:.2f} deg")
print(f"Direct exchange JF, orbital {ell:.1f} nm: {JF:.3f} meV; JF/J: {JF/J:.3f}")
print(f"Switch with this JF: {shifted_switch(JF/J)/deg:.2f} deg")
print(f"Orbital {wide:.1f} nm: J {Jw:.3f} meV, JF {JFw:.3f} meV, JF/J {JFw/Jw:.3f}")
print(f"Switch with orbital {wide:.1f} nm: {shifted_switch(JFw/Jw)/deg:.2f} deg")
print("all tests passed")
```

Running it gives:

```
Input lattice constant: 0.33 nm; twist: 3.5 deg
Input hopping t: 5.0 meV; second-neighbour t2: 1.0 meV
Input dielectric constant: 10; orbital length: 1.3 nm
Moire period: 5.40 nm
Carrier density at one per site: 3.96e+12 cm^-2
On-site repulsion: 138.8 meV; neighbour repulsion: 27.6 meV
Net cost U: 111.3 meV; t/U: 0.0449
Exchange J: 0.899 meV = 10.4 K
Switching phase from wavevector scan: 60.0000 deg
Slope jump at switch: -10.392 J S^2 per rad and site
phi 20 deg: E_120 -0.633 meV/site, E_FM 0.516 meV/site
phi 40 deg: E_120 -0.633 meV/site, E_FM 0.117 meV/site
phi 60 deg: E_120 -0.337 meV/site, E_FM -0.337 meV/site
phi 80 deg: E_120 0.117 meV/site, E_FM -0.633 meV/site
phi 100 deg: E_120 0.516 meV/site, E_FM -0.633 meV/site
Ferromagnet along z, phi 80 deg: 0.674 meV/site
Relaxed spins, phi 15 deg: E -2.5981 J S^2/site, m_120 1.000, m_FM 0.000
Relaxed spins, phi 40 deg: E -2.8191 J S^2/site, m_120 1.000, m_FM 0.000
Relaxed spins, phi 80 deg: E -2.8191 J S^2/site, m_120 0.000, m_FM 1.000
Relaxed spins, phi 105 deg: E -2.5981 J S^2/site, m_120 0.000, m_FM 1.000
Hubbard triangle, phi 40 deg: spin-level error 1.51 % of J
Error ratio when t/U is halved: 3.98
Second-neighbour J2/J: 0.040; common energy shift: 0.027 meV/site
Quantum 12 sites, phi 40 deg: E -0.9029 J/site, 120 weight 0.2719, FM weight 0.0127
Quantum 12 sites, phi 80 deg: E -0.9029 J/site, 120 weight 0.0127, FM weight 0.2719
Classical energy at phi 40 deg: -0.7048 J/site
Temperature: 1.5 K; kT: 0.129 meV; kT/J: 0.144
Phase offset where splitting per site equals kT: 3.18 deg
Direct exchange JF, orbital 1.3 nm: 0.049 meV; JF/J: 0.055
Switch with this JF: 58.64 deg
Orbital 1.5 nm: J 1.083 meV, JF 0.366 meV, JF/J 0.338
Switch with orbital 1.5 nm: 51.48 deg
all tests passed
```
